# Why Unimolecular Falloff Is Broader Than the Lindemann Curve: verification in Python

```python
"""
Result under test: unimolecular falloff is a sum of Lindemann curves,
    y(P) = k_uni/k_inf = sum_i g_i * w/(w + k_i),   w = c*P,
and is broader than one Lindemann curve whenever the rates k_i differ:
    dy/dlnP = y(1-y) - Var_g[w/(w+k)],
    variance of dy/dln(w) = pi^2/3 + Var_g(ln k).
Symbols: f = Boltzmann population, k = decomposition rate of a level (1/s),
g = f*k/k_inf = share of the high-pressure flux, w = collision frequency (1/s),
c = collision frequency per Torr, P = pressure (Torr). Energies are in eV.
Model: equal oscillators sharing quanta; reaction needs M quanta in one of them.
The inputs are rough values in the regime of disilane diluted in nitrogen.
"""
import numpy as np
from math import comb
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

S, M, QUANTUM, A = 18, 20, 0.11, 5.0e15
T, P_USE = 850.0, 10.0
DIAMETER, MASS_PRECURSOR, MASS_BATH = 0.45e-9, 62.2, 28.0
E0 = M * QUANTUM
NMAX = 120
levels = np.arange(NMAX + 1)


def thermal_energy(temp):
    return sc.k * temp / sc.e


def ladder(temp):
    """Closed-form populations and rates of the equal-oscillator model."""
    x = np.exp(-QUANTUM / thermal_energy(temp))
    total = np.array([float(comb(n + S - 1, S - 1)) for n in range(NMAX + 1)])
    reactive = np.array([float(comb(n - M + S - 1, S - 1)) if n >= M else 0.0
                         for n in range(NMAX + 1)])
    return total * x**levels * (1 - x)**S, A * reactive / total


def relative_speed(temp):
    mu = MASS_PRECURSOR * MASS_BATH / (MASS_PRECURSOR + MASS_BATH) * sc.atomic_mass
    return np.sqrt(8 * sc.k * temp / (np.pi * mu))


def collisions_per_torr(temp):
    return np.pi * DIAMETER**2 * relative_speed(temp) * sc.torr / (sc.k * temp)


def mixture(pressure, c, g, k):
    w = c * np.atleast_1d(pressure)[:, None]
    return (g * w / (w + k)).sum(axis=1)


def pressure_at(curve, height, low=1e-8, high=1e12):
    root = brentq(lambda u: float(curve(np.exp(u))) - height,
                  np.log(low), np.log(high), xtol=1e-10)
    return np.exp(root)


def span(curve, low=1e-8, high=1e12):
    return pressure_at(curve, 0.9, low, high) / pressure_at(curve, 0.1, low, high)


kT = thermal_energy(T)
c = collisions_per_torr(T)
f, k = ladder(T)
k_inf = float(np.sum(f * k))
g = f * k / k_inf
on = k > 0
F = float(f[on].sum())
k_mean = k_inf / F

# Mean relative speed from the Maxwell distribution.
mu = MASS_PRECURSOR * MASS_BATH / (MASS_PRECURSOR + MASS_BATH) * sc.atomic_mass
v0 = np.sqrt(2 * sc.k * T / mu)
speed_quad = v0 * quad(lambda z: 4 / np.sqrt(np.pi) * z**3 * np.exp(-z*z), 0, 12)[0]
assert abs(speed_quad / relative_speed(T) - 1) < 1e-8

# Count the ways to share quanta by repeated sums, then demand M in one oscillator.
ways = [1] + [0] * 60
for oscillator in range(S):
    others = ways[:]
    for n in range(1, 61):
        ways[n] += ways[n - 1]
for n in range(M, 61):
    favourable = sum(others[n - q] for q in range(M, n + 1))
    assert abs(A * favourable / ways[n] / k[n] - 1) < 1e-12

# Build populations by combining independent thermal oscillators.
x = np.exp(-QUANTUM / kT)
single = x**levels / np.sum(x**levels)
joint = np.array([1.0])
for oscillator in range(S):
    joint = np.convolve(joint, single)[:NMAX + 1]
assert np.allclose(joint, f, rtol=1e-10, atol=1e-30)
assert abs(k_inf / (A * np.exp(-E0 / kT)) - 1) < 1e-10
assert np.allclose(g[M:], joint[:NMAX + 1 - M], rtol=1e-9, atol=1e-30)


def master_rate(pressure, rates):
    """Inverse mean lifetime from the time-integrated strong-collision equation."""
    w = c * pressure
    matrix = np.eye(len(f)) - np.outer(w * f, 1 / (w + rates))
    occupation_time = np.linalg.solve(matrix, f) / (w + rates)
    return 1 / occupation_time.sum()


def ladder_curve(pressure):
    return mixture(pressure, c, g, k)[0]


for pressure in (0.01, 1.0, 10.0, 100.0, 1000.0):
    assert abs(master_rate(pressure, k) / (k_inf * ladder_curve(pressure)) - 1) < 2e-4

# Control: same energy populations, but one common rate for all reactive levels.
equal_rates = np.where(on, k_mean, 0.0)
span_control = span(lambda p: master_rate(p, equal_rates) / k_inf, 1e-3, 1e6)
span_ladder = span(ladder_curve)
assert abs(span_control / 81 - 1) < 1e-3
assert span_ladder > 1.05 * span_control

# Slope identity, pressure range from its integral, and the Lindemann bound.
p_grid = np.geomspace(1e-4, 1e7, 500)
step = 1e-4
slope_num = (mixture(p_grid * np.exp(step), c, g, k)
             - mixture(p_grid * np.exp(-step), c, g, k)) / (2 * step)


def slope_formula(pressure):
    pressure = np.atleast_1d(pressure)
    survive = c * pressure[:, None] / (c * pressure[:, None] + k)
    y = survive @ g
    variance = ((survive - y[:, None])**2) @ g
    return y, variance, y * (1 - y) - variance


y_grid, var_grid, slope_grid = slope_formula(p_grid)
assert np.max(np.abs(slope_num - slope_grid)) < 1e-7
assert np.all(slope_num < y_grid * (1 - y_grid))
p10, p50, p90 = [pressure_at(ladder_curve, h) for h in (0.1, 0.5, 0.9)]
fine = np.geomspace(p10, p90, 4001)
y_fine, _, slope_fine = slope_formula(fine)
assert abs(trapezoid(1 / slope_fine, y_fine) - np.log(p90 / p10)) < 1e-4


def lindemann(pressure):
    return c * pressure / (c * pressure + k_mean)


assert np.all(y_grid < lindemann(p_grid))
for pressure in (1e-8, 1e12):
    assert abs(ladder_curve(pressure) / lindemann(pressure) - 1) < 1e-4

# Moments of the numerically differentiated curve.
log_k = np.log(k[on])
mean_log = float(g[on] @ log_k)
var_log = float(g[on] @ (log_k - mean_log)**2)
u = np.linspace(-25, 70, 9501)
density = np.gradient(mixture(np.exp(u) / c, c, g, k), u)
mean_num = trapezoid(u * density, u)
var_num = trapezoid((u - mean_num)**2 * density, u)
assert abs(mean_num - mean_log) < 1e-3
assert abs(var_num - np.pi**2 / 3 - var_log) < 1e-3

# Unequal frequencies (meV): count states in 1 meV bins, group into 10 meV grains.
MODES = [267]*6 + [114]*6 + [77]*2 + [47]*2 + [54, 16]
assert len(MODES) == S
count = [1.0] + [0.0] * 5499
for mode in MODES:
    for i in range(mode, len(count)):
        count[i] += count[i - mode]
states = np.array(count).reshape(-1, 10).sum(axis=1)
energy = 0.01 * np.arange(len(states))
threshold = round(E0 / 0.01)
fr = states * np.exp(-energy / kT)
fr /= fr.sum()
kr = np.zeros_like(fr)
kr[threshold:] = A * states[:-threshold] / states[threshold:]
kr_inf = float(np.sum(fr * kr))
gr = fr * kr / kr_inf
assert abs(kr_inf / (A * np.exp(-E0 / kT)) - 1) < 1e-4


def real_curve(pressure):
    return mixture(pressure, c, gr, kr)[0]


# Weak collisions: exponential downward steps, upward steps by detailed balance.
STEP_DOWN = 0.05
START = 80
fe, ke, ee = fr[START:], kr[START:], energy[START:]
size = len(fe)
weight = np.exp(-np.abs(ee[:, None] - ee[None, :]) / STEP_DOWN)
norm = np.zeros(size)
for i in range(size - 1, -1, -1):
    upward = np.sum(norm[i+1:] * weight[i+1:, i] * fe[i+1:]) / fe[i]
    norm[i] = (1 - upward) / weight[i, :i+1].sum()
transfer = np.tril(norm[:, None] * weight)
transfer += np.triu(norm[None, :] * weight * fe[None, :] / fe[:, None], 1)
assert np.all(norm[40:] > 0)
assert np.allclose(transfer.sum(axis=1), 1, atol=1e-10)


def weak_direct(pressure, cut):
    """Population relative to Boltzmann, fixed at one below the cut."""
    w = c * pressure
    block = np.eye(size - cut) - transfer[cut:, cut:]
    source = w * transfer[cut:, :cut].sum(axis=1)
    h = np.linalg.solve(w * block + np.diag(ke[cut:]), source)
    return float(np.sum(fe[cut:] * ke[cut:] * h) / kr_inf)


CUT = 40
fa, ka = fe[CUT:], ke[CUT:]
relax = np.eye(size - CUT) - transfer[CUT:, CUT:]
relax = np.sqrt(fa)[:, None] * relax / np.sqrt(fa)[None, :]
assert np.allclose(relax, relax.T, atol=1e-10)
r, q = np.where(ka > 0)[0], np.where(ka == 0)[0]
reduced = relax[np.ix_(r, r)] - relax[np.ix_(r, q)] @ np.linalg.solve(
    relax[np.ix_(q, q)], relax[np.ix_(q, r)])
scaled = reduced / np.sqrt(np.outer(ka[r], ka[r]))
mode_mu, vectors = np.linalg.eigh((scaled + scaled.T) / 2)
mode_share = (vectors.T @ np.sqrt(fa[r] * ka[r] / kr_inf))**2
assert np.all(mode_mu > 0)


def weak_curve(pressure):
    z = c * pressure * mode_mu
    return float(np.sum(mode_share * z / (1 + z)))


for pressure in (0.1, 10.0, 1000.0):
    assert abs(weak_curve(pressure) / weak_direct(pressure, CUT) - 1) < 1e-5
# The reservoir boundary is an approximation; moving it must matter little.
assert abs(weak_direct(P_USE, CUT + 20) / weak_direct(P_USE, CUT) - 1) < 0.02
span_real, span_weak = span(real_curve), span(weak_curve)
assert span_real > 81 and span_weak > 81
assert weak_curve(P_USE) < real_curve(P_USE)

# Tunnelling through a parabolic barrier, averaged over thermal energies.
BARRIER_QUANTUM = 0.10
eps = np.linspace(-E0, 3.0, 50001)
passage = 1 / (1 + np.exp(-2 * np.pi * eps / BARRIER_QUANTUM))
tunnel = trapezoid(passage * np.exp(-eps / kT), eps) / kT
half = BARRIER_QUANTUM / (2 * kT)
assert abs(tunnel / (half / np.sin(half)) - 1) < 1e-4

# Rotation changes the barrier by (inertia ratio - 1) times a thermal energy.
INERTIA_RATIO = 1.3
n_mean = int(round(float(g @ levels)))
density_slope = np.log((n_mean + S) / (n_mean + 1)) / QUANTUM
var_rotation = (density_slope * kT * (INERTIA_RATIO - 1))**2

k_use = k_inf * ladder_curve(P_USE)
diffusion = relative_speed(T)**2 / (3 * c * P_USE)
wall_time = 0.01**2 / diffusion

print(f"Temperature {T:.0f} K; thermal energy {kT:.5f} eV")
print(f"Oscillators {S}; quantum {QUANTUM:.2f} eV; threshold {M} quanta = {E0:.2f} eV")
print(f"Prefactor A {A:.2e} 1/s; collision diameter {DIAMETER*1e9:.2f} nm")
print(f"Masses: precursor {MASS_PRECURSOR:.1f} u, bath {MASS_BATH:.1f} u")
print(f"Mean relative speed {relative_speed(T):.1f} m/s")
print(f"Collision frequency per pressure c {c:.4e} 1/(s Torr)")
print(f"High-pressure rate k_inf {k_inf:.2f} 1/s")
print(f"Reactive population fraction F {F:.4e}")
print(f"Mean rate of reactive levels k_inf/F {k_mean:.4e} 1/s")
print("Level n | k_n (1/s) | P_n (Torr) | flux share g_n | survival at 10 Torr")
for n in (20, 22, 24, 25, 26, 28, 30, 32):
    print(f"  {n} | {k[n]:.3e} | {k[n]/c:.3e} | {g[n]:.4f} | "
          f"{c*P_USE/(c*P_USE+k[n]):.4f}")
print("P (Torr) | k_uni (1/s) | k_uni/k_inf | two-limit Lindemann ratio")
for pressure in (0.1, 1.0, 10.0, 100.0, 760.0):
    print(f"  {pressure:g} | {k_inf*ladder_curve(pressure):.3f} | "
          f"{ladder_curve(pressure):.4f} | {lindemann(pressure):.4f}")
print(f"Pressures at 10, 50, 90 percent: {p10:.3f}, {p50:.2f}, {p90:.1f} Torr")
print(f"10-90 percent pressure ratio: levels {span_ladder:.1f}")
print(f"10-90 percent pressure ratio: equal-rate control {span_control:.2f}")
y_half, v_half, s_half = [float(a[0]) for a in slope_formula(p50)]
print(f"At half height: Lindemann slope {y_half*(1-y_half):.4f}, "
      f"variance {v_half:.4f}, slope {s_half:.4f}")
print(f"Lindemann centre pressure {k_mean/c:.4f} Torr; "
      f"k_uni/k_Lindemann there {2*ladder_curve(k_mean/c):.4f}")
print(f"Flux mean of ln(k in 1/s) {mean_log:.4f}; from curve {mean_num:.4f}")
print(f"Lindemann variance pi^2/3 {np.pi**2/3:.4f}")
print(f"Variance of ln k {var_log:.4f}; total from curve {var_num:.4f}")
print(f"Standard width: Lindemann {np.pi/np.sqrt(3)/np.log(10):.3f}, "
      f"levels {np.sqrt(var_num)/np.log(10):.3f} decades")
print("Rough mode energies (meV): 6x267, 6x114, 2x77, 2x47, 54, 16")
print(f"Unequal modes: half pressure {pressure_at(real_curve, .5):.2f} Torr, "
      f"10-90 ratio {span_real:.1f}")
print(f"Weak collisions, step {STEP_DOWN:.2f} eV: half pressure "
      f"{pressure_at(weak_curve, .5):.2f} Torr, 10-90 ratio {span_weak:.1f}")
print(f"Weak/strong rate at 10 Torr {weak_curve(P_USE)/real_curve(P_USE):.4f}")
print(f"High-pressure tunnelling factor, barrier quantum {BARRIER_QUANTUM:.2f} eV: {tunnel:.4f}")
print(f"Rotation, inertia ratio {INERTIA_RATIO:.1f}: ln k variance from barrier spread alone "
      f"{var_rotation:.4f}")
for temp in (750.0, 950.0):
    ft, kt = ladder(temp)
    gt = ft * kt / np.sum(ft * kt)
    ct = collisions_per_torr(temp)
    curve = lambda p: mixture(p, ct, gt, kt)[0]
    print(f"At {temp:.0f} K: half pressure {pressure_at(curve, .5):.2f} Torr, "
          f"10-90 ratio {span(curve):.1f}")
print(f"Slow-reaction ratio k_uni/w at 10 Torr {k_use/(c*P_USE):.3e}")
print(f"Gas lifetime at 10 Torr {1000/k_use:.3f} ms")
print(f"Rough diffusion time over 10 mm at 10 Torr {1000*wall_time:.1f} ms")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature 850 K; thermal energy 0.07325 eV
Oscillators 18; quantum 0.11 eV; threshold 20 quanta = 2.20 eV
Prefactor A 5.00e+15 1/s; collision diameter 0.45 nm
Masses: precursor 62.2 u, bath 28.0 u
Mean relative speed 965.4 m/s
Collision frequency per pressure c 6.9775e+06 1/(s Torr)
High-pressure rate k_inf 451.69 1/s
Reactive population fraction F 2.5588e-05
Mean rate of reactive levels k_inf/F 1.7652e+07 1/s
Level n | k_n (1/s) | P_n (Torr) | flux share g_n | survival at 10 Torr
  20 | 3.144e+05 | 4.505e-02 | 0.0107 | 0.9955
  22 | 1.676e+07 | 2.402e+00 | 0.0909 | 0.8063
  24 | 1.974e+08 | 2.829e+01 | 0.1579 | 0.2611
  25 | 5.170e+08 | 7.410e+01 | 0.1548 | 0.1189
  26 | 1.198e+09 | 1.718e+02 | 0.1322 | 0.0550
  28 | 4.903e+09 | 7.026e+02 | 0.0702 | 0.0140
  30 | 1.539e+10 | 2.205e+03 | 0.0272 | 0.0045
  32 | 3.992e+10 | 5.722e+03 | 0.0083 | 0.0017
P (Torr) | k_uni (1/s) | k_uni/k_inf | two-limit Lindemann ratio
  0.1 | 9.577 | 0.0212 | 0.0380
  1 | 40.000 | 0.0886 | 0.2833
  10 | 120.429 | 0.2666 | 0.7981
  100 | 253.997 | 0.5623 | 0.9753
  760 | 366.645 | 0.8117 | 0.9967
Pressures at 10, 50, 90 percent: 1.250, 63.71, 2241.1 Torr
10-90 percent pressure ratio: levels 1793.1
10-90 percent pressure ratio: equal-rate control 81.00
At half height: Lindemann slope 0.2500, variance 0.1120, slope 0.1380
Lindemann centre pressure 2.5299 Torr; k_uni/k_Lindemann there 0.2878
Flux mean of ln(k in 1/s) 19.8068; from curve 19.8068
Lindemann variance pi^2/3 3.2899
Variance of ln k 5.4323; total from curve 8.7222
Standard width: Lindemann 0.788, levels 1.283 decades
Rough mode energies (meV): 6x267, 6x114, 2x77, 2x47, 54, 16
Unequal modes: half pressure 127.71 Torr, 10-90 ratio 1212.9
Weak collisions, step 0.05 eV: half pressure 2759.13 Torr, 10-90 ratio 1513.1
Weak/strong rate at 10 Torr 0.1840
High-pressure tunnelling factor, barrier quantum 0.10 eV: 1.0821
Rotation, inertia ratio 1.3: ln k variance from barrier spread alone 0.0101
At 750 K: half pressure 19.87 Torr, 10-90 ratio 1884.9
At 950 K: half pressure 180.19 Torr, 10-90 ratio 1637.2
Slow-reaction ratio k_uni/w at 10 Torr 1.726e-06
Gas lifetime at 10 Torr 8.304 ms
Rough diffusion time over 10 mm at 10 Torr 22.5 ms
ALL CHECKS PASSED
```
